# The Heller-McConnell Law for Beta Protons and Its Hindered-Rotor Average: a program that tests the result

```python
"""
Result under test: a beta proton of a planar radical centre has the coupling
  a(theta) = B0 + B2 cos(theta)^2
to leading order, and in a twofold hindered rotor its classical average is
  B0 + B2/2 * (1 + cos(2 theta0) I1(x)/I0(x)),  x = V2/(2 k T).
theta: dihedral angle between the p axis and the C-H bond.
theta0: its value at the potential minimum; phi = theta - theta0.
Model orbitals: p (radical centre), h (carbon hybrid), s (hydrogen 1s).
k: p-h hopping at theta=0; b: h-s resonance strength.
K_par, K_perp: p-h exchange at theta=0 and 90 degrees; K_s: p-s exchange.
V2: barrier; F: coefficient of -d^2/dphi^2. Energies are in hartree.
"""
import numpy as np
from scipy import constants as const
from scipy.special import ive
from pyscf import gto, fci

pc = const.physical_constants
kB = pc['kelvin-hartree relationship'][0]
hartree_hz = pc['hartree-hertz relationship'][0]
g_e = abs(pc['electron g factor'][0])
g_p = pc['proton g factor'][0]
mass_ratio = pc['proton-electron mass ratio'][0]
muB = pc['Bohr magneton'][0]
muN = pc['nuclear magneton'][0]
a0 = pc['Bohr radius'][0]

# Contact coupling of a unit-exponent 1s orbital: atomic units against SI
A_au = 8/3 * const.alpha**2 * (g_e/2) * g_p/(2*mass_ratio)
A_H = A_au * hartree_hz / 1e6
A_SI = (2*const.mu_0/3*g_e*muB*g_p*muN/(np.pi*a0**3)/const.h)/1e6
assert abs(A_H/A_SI - 1) < 1e-7


def gaussian_elements(theta):
    """Hopping and polarization exchange with the C-H bond physically turned."""
    sin_g = np.sqrt(8)/3
    u = np.array([1/3, sin_g*np.sin(theta), sin_g*np.cos(theta)])
    centre_b = np.array([2.8, 0.0, 0.0])
    mol = gto.M(atom=[['H1', (0.0, 0.0, 0.0)],
                      ['H2', tuple(centre_b)],
                      ['H3', tuple(centre_b + 2.0*u)]],
                basis={'H1': [[1, [0.5, 1.0]]],
                       'H2': [[0, [0.5, 1.0]], [1, [0.5, 1.0]]],
                       'H3': [[0, [0.6, 1.0]]]},
                unit='Bohr', spin=1, verbose=0)
    core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    eri = mol.intor('int2e')
    p = np.zeros(8)
    p[2] = 1.0
    hybrid = np.zeros(8)
    hybrid[3] = 0.5
    hybrid[4:7] = np.sqrt(3)/2*u
    hydrogen = np.zeros(8)
    hydrogen[7] = 1.0
    bond, anti = hybrid + hydrogen, hybrid - hydrogen
    hop = p @ core @ bond
    exchange = np.einsum('ijkl,i,j,k,l', eri, p, bond, p, anti)
    return hop, exchange


hop0, ex0 = gaussian_elements(0.0)
hop90, ex90 = gaussian_elements(np.pi/2)
assert abs(hop0) > 1e-3 and abs(hop90) < 1e-9
for angle in np.radians([35.0, 60.0, 70.0]):
    hop, exchange = gaussian_elements(angle)
    assert abs(hop - hop0*np.cos(angle)) < 1e-9
    assert abs(exchange - ex90 - (ex0-ex90)*np.cos(angle)**2) < 1e-9
hop_ratio60 = gaussian_elements(np.pi/3)[0]/hop0

# Three-electron model
k, b = 0.08, 0.25
K_par, K_perp, K_s = 0.008, 0.005, 0.001


def spin_on_H(theta, scale=1.0, exchange_on=True):
    """Exact ground-state spin population; hopping^2 and exchange scale alike."""
    c = np.cos(theta)
    h1 = np.zeros((3, 3))
    h1[0, 1] = h1[1, 0] = -k*np.sqrt(scale)*c
    h1[1, 2] = h1[2, 1] = -b
    eri = np.zeros((3, 3, 3, 3))
    if exchange_on:
        K_h = K_perp + (K_par-K_perp)*c*c
        for site, value in ((1, K_h), (2, K_s)):
            for i, j in ((0, site), (site, 0)):
                for m, n in ((0, site), (site, 0)):
                    eri[i, j, m, n] = scale*value
    energy, state = fci.direct_spin1.kernel(h1, eri, 3, (2, 1))
    up, down = fci.direct_spin1.make_rdm1s(state, 3, (2, 1))
    return up[2, 2] - down[2, 2]


rho0 = -(K_perp-K_s)/(4*b)
rho2_hyper = (k/b)**2
rho2_exchange = -(K_par-K_perp)/(4*b)
rho2 = rho2_hyper + rho2_exchange
angles = np.radians([0, 25, 50, 75, 90])
leading = rho0 + rho2*np.cos(angles)**2
errors = []
for scale in (1e-2, 1e-3):
    exact = np.array([spin_on_H(t, scale)/scale for t in angles])
    errors.append(np.max(abs(exact-leading)))
assert errors[1] < 1e-4
assert 8 < errors[0]/errors[1] < 12   # the error is of the next order
for t in angles:
    q = (k*np.cos(t))**2
    assert abs(spin_on_H(t, exchange_on=False) - q/(b*b+q)) < 1e-9

# Effective constants from Fourier components of the exact angular curve
theta_grid = np.arange(24)*np.pi/24
curve = A_H*np.array([spin_on_H(t) for t in theta_grid])
fourier = [curve.mean()]
fourier += [2*np.mean(curve*np.cos(2*n*theta_grid)) for n in range(1, 7)]
B2 = 2*fourier[1]
B0 = fourier[0] - fourier[1]


def exact_curve(theta):
    return sum(f*np.cos(2*n*theta) for n, f in enumerate(fourier))


assert abs(exact_curve(0.37) - A_H*spin_on_H(0.37)) < 1e-3

# Hindered rotor
V2, F = 0.002, 0.00003
phi = np.arange(720)*2*np.pi/720
m_values = np.arange(-80, 81)
waves = np.exp(1j*np.outer(phi, m_values))


def quantum_density(T, barrier=V2, fold=2):
    H = np.diag(F*m_values**2 + barrier/2)
    H -= barrier/4*(np.eye(161, k=fold) + np.eye(161, k=-fold))
    levels, vectors = np.linalg.eigh(H)
    weights = np.exp(-(levels-levels[0])/(kB*T))
    density = abs(waves @ vectors)**2 @ weights
    return density/density.sum()


def classical_density(T, barrier=V2, fold=2):
    density = np.exp(-barrier/2*(1-np.cos(fold*phi))/(kB*T))
    return density/density.sum()


def bessel_ratio(T):
    x = V2/(2*kB*T)
    return ive(1, x)/ive(0, x)


def harmonic_order(T):
    return 1 - np.sqrt(F/V2)/np.tanh(np.sqrt(F*V2)/(kB*T))


cos2 = np.cos(2*phi)
t30, t60 = np.radians([30.0, 60.0])
for T in (10, 100, 300, 1000):
    for start in (t30, t60):
        direct = classical_density(T) @ (B0+B2*np.cos(start+phi)**2)
        formula = B0 + B2/2*(1+np.cos(2*start)*bessel_ratio(T))
        assert abs(direct-formula) < 1e-8
# Low- and high-temperature limits
assert abs(bessel_ratio(10) - (1-kB*10/V2)) < (kB*10/V2)**2
hot = quantum_density(2000) @ cos2
assert abs(hot-bessel_ratio(2000)) < 1e-3
assert abs(hot-V2/(4*kB*2000)) < 1e-3
assert abs(quantum_density(10) @ cos2 - harmonic_order(10)) < 1e-3
shift50 = 1-harmonic_order(50)
assert abs(quantum_density(50) @ cos2 - harmonic_order(50)) < shift50**2
weak = 1e-6
weak_cos2 = quantum_density(0.1, barrier=weak) @ cos2
assert abs(weak_cos2/(weak/(8*F)) - 1) < 1e-3
# Free rotor, and symmetric methyl rotors with threefold or sixfold barriers
assert abs(quantum_density(50, barrier=0) @ np.cos(t30+phi)**2-0.5) < 1e-10
for fold in (3, 6):
    for T in (10, 300):
        for density in (quantum_density(T, fold=fold),
                        classical_density(T, fold=fold)):
            assert abs(density @ np.cos(0.2+phi)**2-0.5) < 1e-9

free = B0+B2/2
assert abs(exact_curve(phi).mean()-free) < 1e-9
q300 = quantum_density(300)
law60 = q300 @ (B0+B2*np.cos(t60+phi)**2)
full60 = q300 @ exact_curve(t60+phi)
law30 = q300 @ (B0+B2*np.cos(t30+phi)**2)
full30 = q300 @ exact_curve(t30+phi)
assert max(abs(law60-full60), abs(law30-full30)) < 0.02*B2
to_mT = const.h*1e6/(g_e*muB)*1e3

print(f'1s contact coupling A_H = {A_H:.2f} MHz')
print(f'Gaussian hopping ratio, 60 deg to 0 deg = {hop_ratio60:.6f}')
print(f'k = {k:.3f} hartree; b = {b:.3f} hartree')
print(f'K_par = {K_par:.3f}, K_perp = {K_perp:.3f}, K_s = {K_s:.3f} hartree')
print(f'Leading spin population at 90 deg = {rho0:.5f}')
print(f'Hyperconjugation part of cos^2 coefficient = {rho2_hyper:.5f}')
print(f'Exchange part of cos^2 coefficient = {rho2_exchange:.5f}')
print(f'Scaled error at scale 0.01 = {errors[0]:.3e}')
print(f'Scaled error at scale 0.001 = {errors[1]:.3e}')
print(f'Leading B0 = {A_H*rho0:.3f} MHz; B2 = {A_H*rho2:.3f} MHz')
print(f'Effective B0 = {B0:.3f} MHz; B2 = {B2:.3f} MHz')
print(f'Fourier cos(4 theta) amplitude = {fourier[2]:.3f} MHz')
print('theta (deg), exact model, leading law, effective law (MHz)')
for degree in (0, 30, 60, 90):
    t = np.radians(degree)
    print(f'{degree:3d} {A_H*spin_on_H(t):10.3f}'
          f' {A_H*(rho0+rho2*np.cos(t)**2):10.3f}'
          f' {B0+B2*np.cos(t)**2:10.3f}')
print(f'V2 = {V2:.5f} hartree; F = {F:.5f} hartree')
print(f'V2/k = {V2/kB:.2f} K')
print(f'sqrt(F*V2)/k = {np.sqrt(F*V2)/kB:.2f} K')
print(f'Harmonic torsional frequency = {2*np.sqrt(F*V2)*hartree_hz/1e12:.3f} THz')
print(f'Zero-point reduction sqrt(F/V2) = {np.sqrt(F/V2):.5f}')
print('T (K), <cos 2phi>: classical, quantum, harmonic order')
for T in (10, 50, 100, 200, 300, 600, 2000):
    print(f'{T:4d} {bessel_ratio(T):9.5f}'
          f' {quantum_density(T) @ cos2:9.5f} {harmonic_order(T):9.5f}')
print('T (K), quantum <a> for theta0=30 deg and 60 deg (MHz)')
for T in (10, 50, 100, 200, 300, 600, 2000):
    density = quantum_density(T)
    a30 = density @ (B0+B2*np.cos(t30+phi)**2)
    a60 = density @ (B0+B2*np.cos(t60+phi)**2)
    print(f'{T:4d} {a30:10.3f} {a60:10.3f}')
print(f'x at 300 K = {V2/(2*kB*300):.5f}')
print(f'Full-curve <a> at 300 K: 30 deg {full30:.3f}, 60 deg {full60:.3f} MHz')
print(f'At 300 K: 30 deg {law30*to_mT:.4f}, 60 deg {law60*to_mT:.4f} mT')
print(f'Free-rotation limit = {free:.3f} MHz = {free*to_mT:.4f} mT')
print(f'Weak-barrier test: V2 = {weak:.1e} hartree, <cos 2phi> = {weak_cos2:.6f}')
print('no test failed')
```

Running it gives:

```
1s contact coupling A_H = 1422.81 MHz
Gaussian hopping ratio, 60 deg to 0 deg = 0.500000
k = 0.080 hartree; b = 0.250 hartree
K_par = 0.008, K_perp = 0.005, K_s = 0.001 hartree
Leading spin population at 90 deg = -0.00400
Hyperconjugation part of cos^2 coefficient = 0.10240
Exchange part of cos^2 coefficient = -0.00300
Scaled error at scale 0.01 = 1.780e-04
Scaled error at scale 0.001 = 1.783e-05
Leading B0 = -5.691 MHz; B2 = 141.427 MHz
Effective B0 = -3.761 MHz; B2 = 119.848 MHz
Fourier cos(4 theta) amplitude = -1.782 MHz
theta (deg), exact model, leading law, effective law (MHz)
  0    114.360    135.736    116.087
 30     86.961    100.379     86.125
 60     27.150     29.666     26.201
 90     -5.601     -5.691     -3.761
V2 = 0.00200 hartree; F = 0.00003 hartree
V2/k = 631.55 K
sqrt(F*V2)/k = 77.35 K
Harmonic torsional frequency = 3.223 THz
Zero-point reduction sqrt(F/V2) = 0.12247
T (K), <cos 2phi>: classical, quantum, harmonic order
  10   0.98404   0.87738   0.87753
  50   0.91700   0.86234   0.86590
 100   0.82100   0.78992   0.81127
 200   0.61503   0.59980   0.66769
 300   0.46471   0.45612   0.51450
 600   0.25444   0.25186   0.04470
2000   0.07870   0.07845  -2.16839
T (K), quantum <a> for theta0=30 deg and 60 deg (MHz)
  10     82.452     29.875
  50     82.001     30.326
 100     79.831     32.495
 200     74.134     38.192
 300     69.830     42.497
 600     63.710     48.617
2000     58.514     53.813
x at 300 K = 1.05258
Full-curve <a> at 300 K: 30 deg 69.927, 60 deg 42.596 MHz
At 300 K: 30 deg 2.4917, 60 deg 1.5164 mT
Free-rotation limit = 56.163 MHz = 2.0040 mT
Weak-barrier test: V2 = 1.0e-06 hartree, <cos 2phi> = 0.004167
no test failed
```
